# Natural-orbital increments of the H₂ energy at 1.4 and 4 bohr

## Problem

Two electrons move in the field of two protons A and B fixed at $z=\pm R/2$. Lengths are in bohr ($a_0$) and energies in hartree ($E_\mathrm h$, with $1\ \mathrm mE_\mathrm h=10^{-3}E_\mathrm h$); operators and integral formulas are written in these units. The nonrelativistic electronic Hamiltonian is

$$\hat H=\hat h(1)+\hat h(2)+\frac1{r_{12}},\qquad \hat h=-\frac12\nabla^2-\frac1{r_A}-\frac1{r_B}.$$

Its eigenvalues $E$ exclude the nuclear repulsion $1/R$. For real orthonormal orbitals define $h_{kl}=\langle\varphi_k|\hat h|\varphi_l\rangle$ and

$$K_{kl}=\iint\frac{\varphi_k(\mathbf r_1)\varphi_l(\mathbf r_1)\,\varphi_k(\mathbf r_2)\varphi_l(\mathbf r_2)}{r_{12}}\,d^3r_1\,d^3r_2,\qquad J_{kk}=K_{kk}.$$

**Model.** Each nucleus carries a Gaussian, $g_A=(2a/\pi)^{3/4}e^{-ar_A^2}$ and likewise $g_B$, with the assumed exponent $a=0.4\ a_0^{-2}$ at both distances. All numerical results belong to this model. With the overlap $S=e^{-aR^2/2}$, six orthonormal orbitals are formed:

$$\varphi_k=P_k\,\frac{g_A+\eta_k g_B}{\sqrt{2(1+\eta_kS)}}.$$

| $k$ | Shell | $P_k$ | $\eta_k$ | $\ell_k$ |
|---|---|---|---|---|
| 1 | $\sigma_g$ | $1$ | $+1$ | 0 |
| 2 | $\sigma_u$ | $1$ | $-1$ | 0 |
| 3, 4 | $\pi_u$ | $2\sqrt a\,x,\ 2\sqrt a\,y$ | $+1$ | 1 |
| 5, 6 | $\pi_g$ | $2\sqrt a\,x,\ 2\sqrt a\,y$ | $-1$ | 1 |

**Data.** The following Gaussian integrals may be used without proof. With $\eta=\eta_k$ and $\ell=\ell_k$,

$$h_{kk}=\left(\tfrac32+\ell\right)a-\frac{\eta Sa^2R^2}{2(1+\eta S)}-\frac{U(0)+U(R)+2\eta S\,U(R/2)}{1+\eta S},$$

$$K_{kl}=\frac{(1+2S^2)V(0)+V(R)+4\eta S\,V(R/2)}{2(1+\eta S)^2}\quad(\eta_l=\eta_k),$$

$$K_{kl}=\frac{V(0)-V(R)}{2(1-S^2)}\quad(\eta_l=-\eta_k),$$

where

$$U(d)=2\sqrt{\frac{2a}\pi}\int_0^1(1-\ell u^2)\,e^{-2ad^2u^2}du,\qquad V(d)=2\sqrt{\frac a\pi}\int_0^1w(u)\,e^{-ad^2u^2}du.$$

The weight $w$ is $1$ for two $\sigma$ orbitals, $u^2/2$ for a $\sigma$ and a $\pi$ orbital, $1-u^2+3u^4/4$ for two parallel $\pi$ orbitals (including $k=l$), and $u^4/4$ for two perpendicular ones. The values are:

| Integral in $E_\mathrm h$ | $R=1.4\ a_0$ | $R=4\ a_0$ |
|---|---|---|
| $h_{11}$ | -1.17813 | -0.69878 |
| $h_{22}$ | -0.50408 | -0.61636 |
| $h_{33}=h_{44}$ | -0.27630 | 0.03939 |
| $h_{55}=h_{66}$ | 0.26097 | 0.13851 |
| $J_{11}$ | 0.66581 | 0.48074 |
| $J_{22}$ | 0.56733 | 0.48385 |
| $J_{33}=J_{44}$ | 0.54816 | 0.40795 |
| $J_{55}=J_{66}$ | 0.47466 | 0.40939 |
| $K_{12}$ | 0.13776 | 0.23225 |
| $K_{13}=K_{14}$ | 0.10500 | 0.06332 |
| $K_{15}=K_{16}=K_{23}=K_{24}$ | 0.03958 | 0.05470 |
| $K_{25}=K_{26}$ | 0.08219 | 0.06571 |
| $K_{34}$ | 0.03078 | 0.01795 |
| $K_{56}$ | 0.02391 | 0.01899 |
| $K_{35}=K_{46}$ | 0.10001 | 0.17478 |
| $K_{36}=K_{45}$ | 0.01380 | 0.01731 |

**Tasks.**

(a) Express the energy of a real two-electron singlet through its natural orbitals and their coefficients $c_k$.

(b) For an eigenstate in a finite orbital basis, partition the energy into that of the leading configuration and one increment for each further natural orbital. Derive the weak-correlation estimate of the increments and state its conditions.

(c) Find the energy, occupation numbers and shell increments of the lowest $^1\Sigma_g^+$ state of the model at both distances.

(d) Compare the increments with the estimate and account for the differences.

(e) Decide whether the sum of the $\pi$ increments equals the energy gained by adding the $\pi$ orbitals to the $\sigma$ basis.

## Solution

### (a) Energy in natural orbitals

The singlet spin function is antisymmetric, so the spatial function is symmetric. In a real orthonormal basis $\chi_p$ it reads

$$\Psi=\sum_{pq}C_{pq}\,\chi_p(\mathbf r_1)\chi_q(\mathbf r_2),\qquad C_{pq}=C_{qp}.$$

By the spectral theorem, an orthogonal transformation of the orbitals diagonalises the real symmetric matrix $C$. Calling its eigenvalues $c_k$ and the new orbitals $\varphi_k$, we have for normalised $\Psi$

$$\Psi=\sum_kc_k\Phi_k,\qquad \Phi_k=\varphi_k(\mathbf r_1)\varphi_k(\mathbf r_2),\qquad\sum_kc_k^2=1.$$

The spin-summed one-particle density matrix is $2C^2$, which the same transformation diagonalises. The $\varphi_k$ are therefore natural orbitals, with occupations $n_k=2c_k^2$. We label the coefficient of largest magnitude $c_1$ and choose it positive.

In $\langle\Phi_k|\hat H|\Phi_l\rangle$, each one-electron operator gives $h_{kl}$ times the overlap $\delta_{kl}$ of the other electron's orbitals. The repulsion gives $K_{kl}$ by its definition. Hence

$$\langle\Phi_k|\hat H|\Phi_l\rangle=2h_{kk}\delta_{kl}+K_{kl},\tag{1}$$

and the expectation value is

$$E=2\sum_kc_k^2h_{kk}+\sum_{k,l}c_kc_lK_{kl}.\tag{2}$$

The double sum runs over all ordered pairs and includes the terms $K_{kk}=J_{kk}$.

### (b) Partition and weak-correlation estimate

Let $\Psi$ be an eigenvector of $\hat H$ in the space of all singlet functions that the orbital basis spans. Each $\Phi_k$ lies in that space, so $\langle\Phi_k|\hat H-E|\Psi\rangle=0$. With $E_{kk}=2h_{kk}+J_{kk}$ and $t_k=c_k/c_1$, Eq. (1) turns this condition into

$$(E_{kk}-E)\,t_k+\sum_{l\ne k}K_{kl}\,t_l=0.\tag{3}$$

For $k=1$, where $t_1=1$, this is the required partition:

$$\boxed{E=2h_{11}+J_{11}+\sum_{k>1}\varepsilon_k,\qquad\varepsilon_k=\frac{c_k}{c_1}K_{1k}}\tag{4}$$

No smallness of the $t_k$ was assumed. We call $E_\mathrm c=E-E_{11}=\sum_{k>1}\varepsilon_k$ the correlation energy, measured from the leading natural configuration. The integral $K_{1k}$ is the Coulomb interaction of the real distribution $\varphi_1\varphi_k$ with itself and is positive, so $\varepsilon_k$ has the sign of $c_k$.

For $k>1$, put $\Delta_k=E_{kk}-E_{11}$, so that $E_{kk}-E=\Delta_k-E_\mathrm c$. Separating the term $l=1$ in Eq. (3) gives, for nonzero denominators,

$$t_k=-\frac{K_{1k}}{\Delta_k}\,\frac{f_k}{d_k},\qquad f_k=1+\sum_{l\ne1,k}\frac{K_{kl}}{K_{1k}}\,t_l,\qquad d_k=1-\frac{E_\mathrm c}{\Delta_k}.\tag{5}$$

Weak correlation means here that two conditions hold. First, $|E_\mathrm c|\ll\Delta_k$, so that $d_k\approx1$. Second, the coupling of $\Phi_k$ to the other correlating configurations, weighted by their $t_l$, is small against its direct coupling $K_{1k}$, so that $f_k\approx1$. Then

$$t_k\approx t_k^{(1)}=-\frac{K_{1k}}{E_{kk}-E_{11}},\qquad\varepsilon_k\approx\varepsilon_k^{(2)}=-\frac{K_{1k}^2}{E_{kk}-E_{11}}.\tag{6}$$

The superscripts count powers of the off-diagonal integrals. If also $\sum_{k>1}t_k^2\ll1$, then $c_1\approx1$ and $t_k^{(1)}$ estimates $c_k$ itself. By Eq. (5), the ratio of an increment to its estimate is $\varepsilon_k/\varepsilon_k^{(2)}=f_k/d_k$.

### (c) Increments of the model

Symmetry fixes the natural orbitals of this basis. Products of orbitals from different shells contain no $\Sigma_g^+$ component: $\sigma_g\sigma_u$ and $\pi_u\pi_g$ are odd under inversion, and the $\sigma\pi$ products have $\Pi$ symmetry. Within a $\pi$ shell, the symmetric product $xx+yy$ is $\Sigma_g^+$, while $xx-yy$ and $xy+yx$ form a $\Delta_g$ pair. Thus $C$ is already diagonal in the six given orbitals, with $c_3=c_4$ and $c_5=c_6$.

In the orthonormal functions $\Phi_1$, $\Phi_2$, $(\Phi_3+\Phi_4)/\sqrt2$ and $(\Phi_5+\Phi_6)/\sqrt2$, Eq. (1) gives

$$\mathbf H=\begin{pmatrix}E_{11}&K_{12}&\sqrt2K_{13}&\sqrt2K_{15}\\K_{12}&E_{22}&\sqrt2K_{23}&\sqrt2K_{25}\\\sqrt2K_{13}&\sqrt2K_{23}&E_{33}+K_{34}&K_{35}+K_{36}\\\sqrt2K_{15}&\sqrt2K_{25}&K_{35}+K_{36}&E_{55}+K_{56}\end{pmatrix}.$$

Numerical diagonalisation yields the lowest eigenvalue $E$. Equation (3) for $k=2,3,5$ is then a linear system for $t_2$, $t_3$ and $t_5$, and normalisation gives $c_1^2=1/(1+t_2^2+2t_3^2+2t_5^2)$. All entries below are computed from unrounded integrals.

| Quantity | $R=1.4\ a_0$ | $R=4\ a_0$ |
|---|---|---|
| $E_{11}$ in $E_\mathrm h$ | -1.69046 | -0.91683 |
| $E$ in $E_\mathrm h$ | -1.71741 | -1.08039 |
| $E+1/R$ in $E_\mathrm h$ | -1.00313 | -0.83039 |
| $t_2$ | -0.10320 | -0.69410 |
| $t_3=t_4$ | -0.05729 | -0.01558 |
| $t_5=t_6$ | -0.00898 | -0.00342 |
| $n_1$ | 1.9658 | 1.3493 |
| $n_2$ | 0.0209 | 0.6500 |
| $n_3=n_4$ | 0.006451 | 0.000328 |
| $n_5=n_6$ | 0.000158 | 0.000016 |

At both distances $-1<t_k<0$ for each $k>1$. Hence $\sigma_g^2$ is the leading configuration and each increment is negative.

A shell increment is the sum of $\varepsilon_k$ over the orbitals of the shell, which supplies a factor 2 for a $\pi$ shell. At $R=1.4\ a_0$,

$$\varepsilon(\sigma_u)=t_2K_{12}=(-0.10320)(0.13776\ E_\mathrm h)=-14.22\ \mathrm mE_\mathrm h,$$

$$\varepsilon(\pi_u)=2t_3K_{13}=2(-0.05729)(0.10500\ E_\mathrm h)=-12.03\ \mathrm mE_\mathrm h,$$

$$\varepsilon(\pi_g)=2t_5K_{15}=2(-0.00898)(0.03958\ E_\mathrm h)=-0.71\ \mathrm mE_\mathrm h.$$

The same products at $R=4\ a_0$ complete the partition:

| Shell | $\varepsilon$ in $\mathrm mE_\mathrm h$, 1.4 $a_0$ | Share in % | $\varepsilon$ in $\mathrm mE_\mathrm h$, 4 $a_0$ | Share in % |
|---|---|---|---|---|
| $\sigma_u$ | -14.22 | 52.7 | -161.21 | 98.6 |
| $\pi_u$ | -12.03 | 44.6 | -1.97 | 1.2 |
| $\pi_g$ | -0.71 | 2.6 | -0.37 | 0.2 |
| Sum | **-26.96** | | **-163.55** | |

Each sum equals $E-E_{11}$. This checks the solution, because the row $k=1$ of Eq. (3) was not used in solving for the ratios. As a second check, the one-electron and two-electron sums of Eq. (2) give

$$E=(-2.33006+0.61265)\ E_\mathrm h=-1.71741\ E_\mathrm h\quad(R=1.4\ a_0),$$

$$E=(-1.34348+0.26310)\ E_\mathrm h=-1.08039\ E_\mathrm h\quad(R=4\ a_0).$$

### (d) Test of the estimate

The table lists the results of Eqs. (5) and (6), with $\varepsilon^{(2)}$ summed over each shell.

| $R$ in $a_0$ | Shell | $\Delta_k$ in $E_\mathrm h$ | $t_k^{(1)}$ | $\varepsilon^{(2)}$ in $\mathrm mE_\mathrm h$ | $f_k$ | $d_k$ |
|---|---|---|---|---|---|---|
| 1.4 | $\sigma_u$ | 1.2496 | -0.1102 | -15.19 | 0.956 | 1.022 |
| 1.4 | $\pi_u$ | 1.6860 | -0.0623 | -13.08 | 0.935 | 1.016 |
| 1.4 | $\pi_g$ | 2.6871 | -0.0147 | -1.17 | 0.616 | 1.010 |
| 4 | $\sigma_u$ | 0.1680 | -1.3828 | -321.17 | 0.991 | 1.974 |
| 4 | $\pi_u$ | 1.4036 | -0.0451 | -5.71 | 0.386 | 1.117 |
| 4 | $\pi_g$ | 1.6033 | -0.0341 | -3.73 | 0.110 | 1.102 |

**At 1.4 bohr** the estimates add up to -29.43 $\mathrm mE_\mathrm h$, which exceeds the correlation energy in magnitude by 9.2 %. For $\sigma_u$ and $\pi_u$, both $f_k$ and $d_k$ lie within a tenth of unity. For $\pi_g$ the second condition is violated: the indirect coupling

$$K_{25}t_2+(K_{35}+K_{36})\,t_3+K_{56}t_5=-15.2\ \mathrm mE_\mathrm h$$

cancels 38 % of the direct coupling $K_{15}=39.6\ \mathrm mE_\mathrm h$. The shell with the smallest coefficient thus has the largest relative error, and a small $|t_k|$ is not sufficient for Eq. (6).

**At 4 bohr** the gap $\Delta_2$ has fallen below $K_{12}$, so $|t_2^{(1)}|>1$, which contradicts the premise that $\Phi_1$ leads. The $\sigma_u$ estimate violates the first condition, with $d_2=1.97$. The $\pi$ estimates violate the second, mainly because the terms $K_{23}t_2$ and $K_{25}t_2$ cancel more than half of $K_{13}$ and $K_{15}$, respectively. The estimated total, -330.6 $\mathrm mE_\mathrm h$, is 2.02 times the correlation energy. The partition (4) holds at this distance too, since its derivation used neither condition.

### (e) Increments and the gain from a larger basis

Without the $\pi$ orbitals, $\mathbf H$ reduces to its upper left $2\times2$ block. The lower root and its coefficient ratio $\tau=c_2/c_1$ are

$$E_\sigma=E_{11}+\frac{\Delta_2}2-\sqrt{\frac{\Delta_2^2}4+K_{12}^2},\qquad\tau=\frac{E_\sigma-E_{11}}{K_{12}}<0.$$

Subtracting $E_\sigma=E_{11}+\tau K_{12}$ from Eq. (4) gives

$$E-E_\sigma=\varepsilon(\pi_u)+\varepsilon(\pi_g)+(t_2-\tau)K_{12}.\tag{7}$$

The last term is the change in the $\sigma_u$ increment when the basis is enlarged.

| Quantity | $R=1.4\ a_0$ | $R=4\ a_0$ |
|---|---|---|
| $\tau$ | -0.10893 | -0.70178 |
| $E_\sigma-E_{11}$ in $\mathrm mE_\mathrm h$ | -15.01 | -162.99 |
| $\varepsilon(\pi_u)+\varepsilon(\pi_g)$ in $\mathrm mE_\mathrm h$ | -12.74 | -2.35 |
| $(t_2-\tau)K_{12}$ in $\mathrm mE_\mathrm h$ | 0.79 | 1.79 |
| $E-E_\sigma$ in $\mathrm mE_\mathrm h$ | -11.95 | -0.56 |

To see what sets the gain, add $\tau$ times the row $k=2$ of Eq. (3) to the row $k=1$. The two-configuration equations $E_{11}+\tau K_{12}=E_\sigma$ and $K_{12}+\tau E_{22}=\tau E_\sigma$ collect the $\sigma$ terms into $(E_\sigma-E)(1+\tau t_2)$, so that

$$E-E_\sigma=\frac{2t_3(K_{13}+\tau K_{23})+2t_5(K_{15}+\tau K_{25})}{1+\tau t_2}.\tag{8}$$

For $\tau\to0$ this expression becomes the sum of the $\pi$ increments. At both distances the negative $\tau$ reduces the two couplings in the numerator without changing their sign, and it makes the denominator exceed unity. The gain is therefore smaller in magnitude than the sum of the $\pi$ increments: it amounts to **94 %** of that sum at 1.4 bohr and to **24 %** at 4 bohr. The increments of Eq. (4) partition the energy of one given wave function, and the gain from adding orbitals includes, by Eq. (7), the change in the increments already present.